# Appendix: Cross section for unpolarised identical particles of spin $s$

## A.1 Definitions and statement

Two identical nonrelativistic particles of mass $M$ and spin $s$ collide elastically. They interact through a real central potential $V(r)$ that does not act on the spins, is bounded, and vanishes beyond a radius $b$. Each particle has $g=2s+1$ spin states, labelled by the projection $m$ on the $z$ axis, and no other internal degree of freedom. By the spin–statistics theorem, exchange of the two particles multiplies their state by

$$\eta=(-1)^{2s}.$$

We work in the centre-of-mass frame, with relative coordinate $\mathbf r=\mathbf r_1-\mathbf r_2$, reduced mass $\mu=M/2$, energy $E=\hbar^2k^2/2\mu>0$ and relative speed $v=\hbar k/\mu$. The amplitude $f$ is the one that the same potential gives for distinguishable particles. It is defined by the solution of the relative Schrödinger equation that behaves at large $r$ as

$$\psi(\mathbf r)\simeq e^{ikz}+f(\theta)\,\frac{e^{ikr}}{r},\tag{1}$$

and its expansion in Legendre polynomials, with phase shifts $\delta_l$, is

$$f(\theta)=\frac1k\sum_{l=0}^\infty(2l+1)\,e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta).\tag{2}$$

The direct and exchange amplitudes are abbreviated as $f_{\rm d}=f(\theta)$ and $f_{\rm x}=f(\pi-\theta)$.

Three conventions fix the meaning of the cross section.

1. Before the collision one particle, called forward, moves along $+z$, and the other, called backward, moves along $-z$. *Unpolarised* means that the density matrix of the ordered pair of forward and backward spins is $\rho=\mathbb 1/g^2$.
2. The differential cross section $d\sigma/d\Omega$ is the rate at which a particle, whichever it is and whatever its spin projection, emerges into the solid angle $d\Omega$, divided by the incident flux of the relative motion. The polar angle lies in $0<\theta<\pi$.
3. Each collision sends out two particles. The cross section for collision events is therefore $\sigma=\tfrac12\int(d\sigma/d\Omega)\,d\Omega$, the integral running over the whole sphere.

The result to be derived is

$$\boxed{\frac{d\sigma}{d\Omega}=|f(\theta)|^2+|f(\pi-\theta)|^2+\frac{(-1)^{2s}}{2s+1}\,2\,\mathrm{Re}\big[f(\theta)f^*(\pi-\theta)\big].}\tag{3}$$

The first route builds wave functions of definite total spin and compares their probability currents. The second uses creation and annihilation operators and computes transition rates between states of definite individual spin projections. Neither uses a result of the other.

## A.2 First route: total spin and probability currents

### Exchange symmetry of the spin states

The two spins couple to states $|S\nu\rangle$ with total spin $S=0,1,\dots,2s$ and projection $\nu=-S,\dots,S$. Let $X$ be the operator that swaps the spins, $X|m,m'\rangle=|m',m\rangle$. The Clebsch–Gordan coefficients for two equal spins obey the symmetry relation

$$\langle s\,m',s\,m|S\nu\rangle=(-1)^{2s-S}\langle s\,m,s\,m'|S\nu\rangle,$$

so that

$$X|S\nu\rangle=(-1)^{2s-S}|S\nu\rangle.\tag{4}$$

Exchange of the particles applies $X$ and sends $\mathbf r$ to $-\mathbf r$, while the centre of mass stays where it is. A state $\phi(\mathbf r)|S\nu\rangle$ is therefore allowed if

$$(-1)^{2s-S}\phi(-\mathbf r)=(-1)^{2s}\phi(\mathbf r),$$

that is, if $\phi(-\mathbf r)=(-1)^S\phi(\mathbf r)$. For bosons and fermions alike, even total spin goes with an even spatial function and odd total spin with an odd one.

### Scattering states

The Hamiltonian does not act on spin, so $S$ and $\nu$ are conserved. It commutes with inversion, so $\psi(-\mathbf r)$ solves the Schrödinger equation at the same energy as $\psi(\mathbf r)$. The allowed scattering state is

$$\Psi_{S\nu}=\frac{1}{\sqrt2}\big[\psi(\mathbf r)+(-1)^S\psi(-\mathbf r)\big]\,|S\nu\rangle.$$

Inversion leaves $r$ unchanged, turns $z$ into $-z$ and turns $\theta$ into $\pi-\theta$. It also shifts the azimuth by $\pi$, on which $f$ does not depend. Equation (1) then gives

$$\Psi_{S\nu}\simeq\frac{1}{\sqrt2}\left[e^{ikz}+(-1)^Se^{-ikz}+F_S(\theta)\frac{e^{ikr}}{r}\right]|S\nu\rangle,\tag{5}$$

with

$$F_S(\theta)=f_{\rm d}+(-1)^Sf_{\rm x},\qquad F_S(\pi-\theta)=(-1)^SF_S(\theta).$$

In the first plane wave of (5), particle 1 is the forward particle and the spin state is $|S\nu\rangle$. In the second, particle 2 is the forward particle, and by (4) the spin factor equals $\eta X|S\nu\rangle$. The two terms thus describe one physical preparation, in which the ordered pair of forward and backward spins is in the state $|S\nu\rangle$.

### Counting the particles

We read (5) as the limit of wave packets with a narrow spread of momentum. Before the collision the two incident packets approach the origin of $\mathbf r$ from opposite sides and do not overlap, so the magnitudes of their fluxes add. The probability current of a spatial function $\phi$ is $(\hbar/\mu)\,\mathrm{Im}(\phi^*\nabla\phi)$. Each incident wave therefore carries a flux of magnitude $v/2$, and the incident flux is $v$.

A distant detector in a direction $\hat{\mathbf n}$ off the beam axis lies outside the incident packets and receives the spherical wave. The radial current of that wave is $v|F_S(\theta)|^2/2r^2$. The detector responds in two mutually exclusive cases:

- Particle 1 arrives. Then $\mathbf r$ points along $\hat{\mathbf n}$, and the rate is $\tfrac12v|F_S(\theta)|^2d\Omega$.
- Particle 2 arrives. Then $\mathbf r$ points along $-\hat{\mathbf n}$, and the rate is $\tfrac12v|F_S(\pi-\theta)|^2d\Omega$.

The two rates are equal. Their sum, divided by $v\,d\Omega$, is the cross section at fixed total spin,

$$\frac{d\sigma_S}{d\Omega}=\big|f_{\rm d}+(-1)^Sf_{\rm x}\big|^2,\tag{6}$$

which is independent of $\nu$.

### Statistical weights

The matrix $\rho=\mathbb 1/g^2$ has the same form in every orthonormal basis. The unpolarised ensemble is thus an incoherent mixture of the states $|S\nu\rangle$, each with probability $1/g^2$. Let $N_+$ and $N_-$ be the numbers of these states with even and odd $S$. Their sum is

$$N_++N_-=\sum_{S=0}^{2s}(2S+1)=g^2.$$

To find their difference, write

$$(-1)^S(2S+1)=(-1)^S(S+1)-(-1)^{S-1}S.$$

The sum over $S$ telescopes, and the term that survives comes from the upper limit:

$$N_+-N_-=\sum_{S=0}^{2s}(-1)^S(2S+1)=(-1)^{2s}(2s+1)=\eta g.$$

The probabilities of even and odd spatial symmetry are consequently

$$w_\pm=\frac{N_\pm}{g^2}=\frac12\left(1\pm\frac{\eta}{g}\right).\tag{7}$$

A counting rate is linear in the density matrix, so the unpolarised cross section is the weighted mean of (6):

$$\frac{d\sigma}{d\Omega}=w_+|f_{\rm d}+f_{\rm x}|^2+w_-|f_{\rm d}-f_{\rm x}|^2.\tag{8}$$

On expanding the squares, $|f_{\rm d}|^2+|f_{\rm x}|^2$ acquires the coefficient $w_++w_-=1$, and $2\,\mathrm{Re}(f_{\rm d}f_{\rm x}^*)$ acquires the coefficient $w_+-w_-=\eta/g$. This is (3).

## A.3 Second route: Fock space and transition rates

### Operators and pair states

Enclose the system in a periodic cube of side $L>2b$. The operator $a^\dagger_{\mathbf p m}$ creates a particle with wave vector $\mathbf p$ and spin projection $m$. With $\alpha$ and $\beta$ standing for such pairs of labels, the statistics is contained in the relations

$$a_\alpha a_\beta^\dagger-\eta\,a_\beta^\dagger a_\alpha=\delta_{\alpha\beta},\qquad a_\alpha^\dagger a_\beta^\dagger=\eta\,a_\beta^\dagger a_\alpha^\dagger.\tag{9}$$

The Hamiltonian is $H_0+W$, where

$$H_0=\sum_{\mathbf p,m}\frac{\hbar^2p^2}{2M}\,a^\dagger_{\mathbf pm}a_{\mathbf pm},$$

$$W=\frac{1}{2L^3}\sum_{\mathbf p_1,\mathbf p_2,\mathbf q}\;\sum_{n,n'}\tilde V(\mathbf q)\,a^\dagger_{\mathbf p_1+\mathbf q,n}\,a^\dagger_{\mathbf p_2-\mathbf q,n'}\,a_{\mathbf p_2n'}\,a_{\mathbf p_1n}.$$

Here $\tilde V(\mathbf q)=\int e^{-i\mathbf q\cdot\mathbf r}V(r)\,d^3r=\tilde V(-\mathbf q)$. Pair states of zero total momentum are built on the vacuum as

$$|\mathbf p;mm'\rangle=a^\dagger_{\mathbf pm}a^\dagger_{-\mathbf p,m'}|0\rangle.$$

They are eigenstates of $H_0$ with energy $E_p=\hbar^2p^2/M=\hbar^2p^2/2\mu$. Moving two annihilation operators to the right by means of (9) gives

$$a_\delta a_\gamma\,a^\dagger_\alpha a^\dagger_\beta|0\rangle=(\delta_{\gamma\alpha}\delta_{\delta\beta}+\eta\,\delta_{\gamma\beta}\delta_{\delta\alpha})|0\rangle,\tag{10}$$

and hence the overlap

$$\langle\mathbf p';nn'|\mathbf p;mm'\rangle=\delta_{\mathbf p'\mathbf p}\,\delta_{nm}\delta_{n'm'}+\eta\,\delta_{\mathbf p',-\mathbf p}\,\delta_{nm'}\delta_{n'm}.\tag{11}$$

A pair state with $\mathbf p\ne0$ has unit norm. The labels $(\mathbf p;mm')$ and $(-\mathbf p;m'm)$ denote the same state up to the factor $\eta$.

### The transition operator

Applying (10) to the interaction produces two terms:

$$W|\mathbf p;mm'\rangle=\frac{1}{2L^3}\sum_{\mathbf q}\tilde V(\mathbf q)\Big[a^\dagger_{\mathbf p+\mathbf q,m}a^\dagger_{-\mathbf p-\mathbf q,m'}+\eta\,a^\dagger_{-\mathbf p+\mathbf q,m'}a^\dagger_{\mathbf p-\mathbf q,m}\Big]|0\rangle.$$

Reordering the creation operators in the second term supplies another factor $\eta$, and $\eta^2=1$. After the substitution $\mathbf q\to-\mathbf q$ the second term equals the first, which cancels the factor $1/2$:

$$W|\mathbf p;mm'\rangle=\frac1{L^3}\sum_{\mathbf p'}\tilde V(\mathbf p'-\mathbf p)\,|\mathbf p';mm'\rangle.\tag{12}$$

The transition operator obeys the Lippmann–Schwinger equation

$$T=W+W\,(E+i\epsilon-H_0)^{-1}\,T,$$

whose solution is unique for $\epsilon>0$ because $H_0+W$ is self-adjoint. For the initial state $|\mathbf k;mm'\rangle$, with $\mathbf k$ along $+z$, we try

$$T|\mathbf k;mm'\rangle=\frac1{L^3}\sum_{\mathbf p}t(\mathbf p,\mathbf k)\,|\mathbf p;mm'\rangle.\tag{13}$$

Substitution and use of (12) show that this is the solution if

$$t(\mathbf p,\mathbf k)=\tilde V(\mathbf p-\mathbf k)+\frac1{L^3}\sum_{\mathbf q}\frac{\tilde V(\mathbf p-\mathbf q)\,t(\mathbf q,\mathbf k)}{E+i\epsilon-E_q}.\tag{14}$$

Equation (14) contains neither spin nor $\eta$. It is the Lippmann–Schwinger equation for a single particle of mass $\mu$ in the potential $V$. In the limit $L\to\infty$, followed by $\epsilon\to0^+$, its solution is

$$t(\mathbf p,\mathbf k)=\int e^{-i\mathbf p\cdot\mathbf r}\,V(r)\,\psi(\mathbf r)\,d^3r,$$

where $\psi$ satisfies

$$\psi(\mathbf r)=e^{ikz}-\frac{\mu}{2\pi\hbar^2}\int\frac{e^{ik|\mathbf r-\mathbf r'|}}{|\mathbf r-\mathbf r'|}\,V(r')\,\psi(\mathbf r')\,d^3r'.$$

At large $r$ the kernel tends to $e^{ikr}e^{-i\mathbf k'\cdot\mathbf r'}/r$, with $\mathbf k'=k\,\mathbf r/r$. If $\mathbf k'$ makes the angle $\theta$ with $\mathbf k$, then $-\mathbf k'$ makes the angle $\pi-\theta$, and comparison with (1) gives

$$f_{\rm d}=-\frac{\mu}{2\pi\hbar^2}\,t(\mathbf k',\mathbf k),\qquad f_{\rm x}=-\frac{\mu}{2\pi\hbar^2}\,t(-\mathbf k',\mathbf k).$$

Projecting (13) on a final pair state with (11) picks out $\mathbf p=\mathbf k'$ and $\mathbf p=-\mathbf k'$:

$$\langle\mathbf k';nn'|T|\mathbf k;mm'\rangle=-\frac{2\pi\hbar^2}{\mu L^3}\,A_{nn',mm'},$$

$$A_{nn',mm'}=f_{\rm d}\,\delta_{nm}\delta_{n'm'}+\eta f_{\rm x}\,\delta_{nm'}\delta_{n'm}.\tag{15}$$

### From rate to cross section

The golden rule, written with the full operator $T$, gives the rate of transitions into a continuum of states different from the initial one. The rate is $2\pi/\hbar$ times the squared matrix element times the density of final states.

Take a cone $d\Omega$ narrow enough to contain no pair of opposite directions. By (11), the states with $\mathbf k'$ in the cone and arbitrary $n,n'$ are orthonormal. Each has one particle in the cone, and together they span all pair states with a particle there. Their number per unit energy, for given $n,n'$, is

$$\frac{L^3}{(2\pi)^3}\,k^2\frac{dk}{dE}\,d\Omega=\frac{L^3\mu k}{(2\pi)^3\hbar^2}\,d\Omega.$$

The initial state has one forward and one backward particle in the volume $L^3$, so the incident flux is $v/L^3$. The factor that multiplies $|A_{nn',mm'}|^2$ in the cross section is therefore

$$\frac{L^3}{v}\cdot\frac{2\pi}{\hbar}\cdot\left(\frac{2\pi\hbar^2}{\mu L^3}\right)^2\cdot\frac{L^3\mu k}{(2\pi)^3\hbar^2}=\frac{\hbar k}{\mu v}=1.$$

Summing over the unobserved final projections gives

$$\frac{d\sigma_{mm'}}{d\Omega}=\sum_{n,n'}|A_{nn',mm'}|^2.$$

### Average over initial projections

If $m=m'$, both terms of (15) lead to the same final state, $n=n'=m$. The amplitudes add, and the cross section is $|f_{\rm d}+\eta f_{\rm x}|^2$.

If $m\ne m'$, the direct term leads to $(n,n')=(m,m')$ and the exchange term to $(n,n')=(m',m)$. These final states are orthogonal, and the cross section is $|f_{\rm d}|^2+|f_{\rm x}|^2$.

Of the $g^2$ equally probable initial pairs, $g$ have equal projections and $g(g-1)$ have unequal ones. Hence

$$\frac{d\sigma}{d\Omega}=\frac1g\,|f_{\rm d}+\eta f_{\rm x}|^2+\left(1-\frac1g\right)\big(|f_{\rm d}|^2+|f_{\rm x}|^2\big).\tag{16}$$

Expanding the first square gives $|f_{\rm d}|^2+|f_{\rm x}|^2+(\eta/g)\,2\,\mathrm{Re}(f_{\rm d}f_{\rm x}^*)$, which is again (3). In this route $1/g$ is the probability that the two particles carry the same projection.

## A.4 Consequences, and two $^{87}$Sr atoms

At $\theta=\pi/2$ the direct and exchange amplitudes coincide, so that

$$\left.\frac{d\sigma}{d\Omega}\right|_{\pi/2}=2\,|f(\pi/2)|^2\left[1+\frac{(-1)^{2s}}{2s+1}\right].\tag{17}$$

This equals $4|f|^2$ for $s=0$ and $|f|^2$ for $s=1/2$.

Because $P_l(-u)=(-1)^lP_l(u)$, the sum $f_{\rm d}+f_{\rm x}$ is twice the even-$l$ part of (2), and the difference is twice the odd-$l$ part. Integrating (8) with the orthogonality of the Legendre polynomials, and including the factor $1/2$ for events, gives

$$\sigma=\frac{8\pi}{k^2}\Big[w_+\sum_{l\ \rm even}(2l+1)\sin^2\delta_l+w_-\sum_{l\ \rm odd}(2l+1)\sin^2\delta_l\Big].\tag{18}$$

Consider two $^{87}$Sr atoms, each with ten nuclear spin states, in the unpolarised ensemble $\rho=\mathbb 1/g^2$. We model them as particles of spin $s=9/2$ with a spin-independent interaction, so that $g=10$ and $\eta=-1$. The interference term in (3) has the coefficient $-1/10$.

In the first route, $S=0,2,4,6,8$ supply 45 states and $S=1,3,5,7,9$ supply 55, so $w_+=9/20$ and $w_-=11/20$. At right angles the even states contribute $4|f|^2$ each and the odd states nothing. In the second route, the 10 pairs with equal projections contribute nothing at right angles, and the other 90 contribute $2|f|^2$ each. The two counts give

$$\left.\frac{d\sigma}{d\Omega}\right|_{\pi/2}=\frac{45}{100}\cdot4|f|^2=\frac{90}{100}\cdot2|f|^2=\frac95\,|f|^2.$$

For numbers at other angles, take $M$ = 87 amu and $E/k_{\rm B}$ = 0.0004 K. Let the interaction be a model square well, $V=-V_0$ for $r<b$, with an assumed radius $b$ = 5 nm and an assumed depth $V_0/k_{\rm B}$ = 0.001 K. The values below belong to this model and are not properties of strontium.

In terms of the spherical Bessel functions $j_l$ and $y_l$, the radial solution is proportional to $j_l(Kr)$ inside the well, with $K=\sqrt{2\mu(E+V_0)}/\hbar$, and to $j_l(kr)\cos\delta_l-y_l(kr)\sin\delta_l$ outside. Matching logarithmic derivatives at $r=b$, with $\xi=kb$ and $\zeta=Kb$, gives

$$\tan\delta_l=\frac{\xi\,j_{l+1}(\xi)\,j_l(\zeta)-\zeta\,j_l(\xi)\,j_{l+1}(\zeta)}{\xi\,y_{l+1}(\xi)\,j_l(\zeta)-\zeta\,y_l(\xi)\,j_{l+1}(\zeta)}.$$

Here $\xi$ = 1.34 and $\zeta$ = 2.51. The first three phase shifts, taken between $-\pi/2$ and $\pi/2$, are 1.43, 0.420 and 0.0133 rad. Summing (2) through $l=4$ gives the following values, in nm² per steradian.

| $\theta$ | $\lvert f_{\rm d}\rvert^2+\lvert f_{\rm x}\rvert^2$ | $\lvert f_{\rm d}+f_{\rm x}\rvert^2$ | $\lvert f_{\rm d}-f_{\rm x}\rvert^2$ | First route, (8) | Second route, (16) |
|---|---|---|---|---|---|
| $\pi/6$ | 59.0 | 55.4 | 62.6 | 59.4 | 59.4 |
| $\pi/3$ | 37.6 | 54.5 | 20.8 | 35.9 | 35.9 |
| $\pi/2$ | 27.0 | 54.1 | 0 | 24.3 | 24.3 |

With the same partial waves, (18) gives the event cross section $\sigma$ = 250 nm².

## A.5 What each route assumes

**Shared premises.** Both routes treat an isolated, nonrelativistic, elastic collision of two particles in a central, spin-independent potential of finite range. Both take the exchange sign $\eta=(-1)^{2s}$ as given, and both sum over final spins at a detector off the beam axis. Neither expands in powers of $V$, so (3) holds for any strength of the potential and any number of contributing partial waves.

**The first route** imposes the statistics as a symmetry condition on the wave function. It assumes that the internal states form an angular momentum multiplet, since (4) comes from the Clebsch–Gordan coefficients. It also assumes the wave-packet reading of (5), which separates the two incident fluxes from each other and from the scattered flux. The potential enters through inversion symmetry and the asymptotic form (1), so boundedness is not used and an impenetrable core is allowed.

The steps leading to (6) treat each $S$ separately. They therefore remain valid if the interaction is a different central potential for each total spin, with amplitude $f_S$, and the average becomes

$$\frac{d\sigma}{d\Omega}=\sum_{S=0}^{2s}\frac{2S+1}{g^2}\,\big|f_S(\theta)+(-1)^Sf_S(\pi-\theta)\big|^2.$$

Spin independence is the premise that reduces this sum to the two terms of (8).

**The second route** imposes the statistics through the operator algebra (9). It assumes that $V$ has a Fourier transform, that the limit $L\to\infty$ is taken before $\epsilon\to0^+$, and that the golden rule with the full $T$ gives the rate. Spin independence enters at the start, in the form of $W$, and makes (14) the same for all $m,m'$. No coupling of angular momenta is used. Equation (16) thus holds for any $g$ degenerate internal states on which the interaction does not act, provided the pair is in the ensemble $\rho=\mathbb 1/g^2$, with $\eta$ set by the statistics of the particles.

**The spin ensemble.** The first route uses $\rho=\mathbb 1/g^2$ in the coupled basis and the second uses it in the uncoupled basis. The part of this premise that matters follows from (15), which in operator form reads $A=f_{\rm d}\mathbb 1+\eta f_{\rm x}X$. Since $X^\dagger=X$ and $X^2=\mathbb 1$, an arbitrary spin density matrix gives

$$\frac{d\sigma}{d\Omega}=\mathrm{Tr}(\rho A^\dagger A)=|f_{\rm d}|^2+|f_{\rm x}|^2+\eta\,\mathrm{Tr}(\rho X)\,2\,\mathrm{Re}(f_{\rm d}f_{\rm x}^*).$$

Equation (3) therefore holds for every ensemble with $\mathrm{Tr}(\rho X)=1/g$. For uncorrelated spins, $\rho=\rho_{\rm f}\otimes\rho_{\rm b}$, this trace equals $\mathrm{Tr}(\rho_{\rm f}\rho_{\rm b})$, and it is enough that one of the two factors be $\mathbb 1/g$. For correlated spins, it is not enough that each spin taken alone be unpolarised. In the state $S=0$ each spin taken alone is spread evenly over its $g$ projections, yet (4) gives $\mathrm{Tr}(\rho X)=\eta$, and the cross section is $|f_{\rm d}+f_{\rm x}|^2$.